# Estimating the Hopping Mobility of a Cubic Nanocrystal Film: a program that tests the result

```python
# Result under test: carriers hopping on a simple cubic lattice of equal dots have
#   mobility = total_rate * spacing^2 / (6 * kT)     (charge e = 1)
# total_rate: escape rate summed over six neighbours; spacing: centre distance;
# kT: thermal energy. Working units: nm, ns, eV, V. The program also sizes the
# effects of field, filling, temperature, energy disorder and gap disorder.
import itertools
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import expm_multiply

spacing = 6.0          # nm
total_rate = 100.0     # 1/ns
temperature = 300.0    # K
kB = const.k / const.e # eV/K
kT = kB * temperature
to_cm2 = 1e-14 / 1e-9  # nm^2/ns -> cm^2/s, also nm^2/(V ns) -> cm^2/(V s)
bond_rate = total_rate / 6
diffusion = total_rate * spacing**2 / 6
mobility = diffusion / kT
mu_cm = mobility * to_cm2

# Rate laws relative to the zero-field rate; u = energy drop / kT.
reorganization = 0.1   # eV, used only to test a third rate law
laws = {
    "symmetric": lambda u: np.exp(u / 2),
    "Miller-Abrahams": lambda u: min(1.0, np.exp(u)),
    "Marcus": lambda u: np.exp(u / 2 - u**2 * kT / (4 * reorganization)),
}


def chain_generator(forward, backward, n):
    """Generator of a closed chain acting on a column of probabilities."""
    leave = np.full(n, forward + backward)
    leave[0] -= backward
    leave[-1] -= forward
    return sparse.diags([np.full(n - 1, forward), -leave,
                         np.full(n - 1, backward)], [-1, 0, 1], format="csr")


def walk_moments(u, law, time, n=21):
    """Mean x and mean squared distance from the 3D master equation."""
    gx = chain_generator(bond_rate * law(u), bond_rate * law(-u), n)
    g0 = chain_generator(bond_rate, bond_rate, n)
    one = sparse.identity(n, format="csr")
    gen = (sparse.kron(sparse.kron(gx, one), one)
           + sparse.kron(sparse.kron(one, g0), one)
           + sparse.kron(sparse.kron(one, one), g0)).tocsr()
    start = np.zeros(n**3)
    start[n**3 // 2] = 1.0
    prob = expm_multiply(gen * time, start).reshape(n, n, n)
    pos = (np.arange(n) - n // 2) * spacing
    x, y, z = np.meshgrid(pos, pos, pos, indexing="ij")
    return np.sum(prob * x), np.sum(prob * (x**2 + y**2 + z**2))


# Diffusion constant from the growth of the mean squared distance.
walk_time = 0.03
msd_half = walk_moments(0.0, laws["symmetric"], walk_time / 2)[1]
msd_full = walk_moments(0.0, laws["symmetric"], walk_time)[1]
diffusion_walk = (msd_full - msd_half) / (6 * walk_time / 2)
assert abs(diffusion_walk / diffusion - 1) < 1e-5
assert abs(msd_full / (2 * msd_half) - 1) < 1e-5

# Mobility from the drift in a weak field, for three different rate laws.
weak = 1e-4
drift_mobility = {}
for name, law in laws.items():
    velocity = walk_moments(weak, law, walk_time)[0] / walk_time
    drift_mobility[name] = velocity / (weak * kT / spacing)
    assert abs(drift_mobility[name] / mobility - 1) < 1e-3

# Finite-field corrections; 1 MV/cm = 0.1 V/nm.
field_rows = []
for field_mv in (0.01, 0.1):
    u = field_mv * 0.1 * spacing / kT
    symmetric = np.sinh(u / 2) / (u / 2)
    miller = (1 - np.exp(-u)) / u
    for name, factor in (("symmetric", symmetric), ("Miller-Abrahams", miller)):
        velocity = walk_moments(u, laws[name], walk_time)[0] / walk_time
        assert abs(velocity / (field_mv * 0.1 * mobility) / factor - 1) < 1e-4
    field_rows.append((field_mv, u, symmetric, miller))

# The same mobility computed in atomic units and converted back.
hartree = const.value("Hartree energy")
bohr = const.value("Bohr radius")
rate_au = total_rate * 1e9 * const.hbar / hartree
spacing_au = spacing * 1e-9 / bohr
kT_au = const.k * temperature / hartree
mobility_au = rate_au * spacing_au**2 / (6 * kT_au)
unit_mobility = const.e * bohr**2 / const.hbar * 1e4   # cm^2/(V s)
assert abs(mobility_au * unit_mobility / mu_cm - 1) < 1e-6
assert 0.15 < mu_cm < 0.25


def steady_state(rates):
    """Stationary probabilities; rates[i, j] is the rate from i to j."""
    gen = rates.T - np.diag(rates.sum(axis=1))
    gen[-1] = 1.0
    rhs = np.zeros(len(rates))
    rhs[-1] = 1.0
    return np.linalg.solve(gen, rhs)


# Blocking by other carriers: all configurations on a ring of sites.
def ring_velocity(n_sites, n_carriers, u):
    configs = list(itertools.combinations(range(n_sites), n_carriers))
    index = {c: i for i, c in enumerate(configs)}
    rates = np.zeros((len(configs), len(configs)))
    current = np.zeros(len(configs))
    for c in configs:
        for site in c:
            for step in (1, -1):
                target = (site + step) % n_sites
                if target in c:
                    continue
                new = tuple(sorted(set(c) - {site} | {target}))
                rate = np.exp(step * u / 2)
                rates[index[c], index[new]] += rate
                current[index[c]] += step * rate
    return steady_state(rates) @ current / n_carriers


for carriers in (2, 3, 5):
    blocked = ring_velocity(8, carriers, 0.01) / ring_velocity(8, 1, 0.01)
    assert abs(blocked - (8 - carriers) / 7) < 1e-8


# Disorder: periodic resistor network, one bond array for each axis. Energy
# disorder is treated with the symmetric rate law only; its factors depend on the law.
def bond_conductances(energy, factors):
    """energy in kT; factors multiply the matched-level rate of each bond."""
    return [factors[a] * np.exp(-(energy + np.roll(energy, -1, a)) / 2)
            for a in range(3)]


def network_conductance(bonds):
    """Effective conductance along x, by preconditioned conjugate gradients."""
    def outflow(phi):
        total = np.zeros_like(phi)
        for a in range(3):
            flow = bonds[a] * (phi - np.roll(phi, -1, a))
            total += flow - np.roll(flow, 1, a)
        return total
    diagonal = sum(bonds[a] + np.roll(bonds[a], 1, a) for a in range(3))
    phi = np.zeros_like(bonds[0])
    residual = np.roll(bonds[0], 1, 0) - bonds[0]
    target = 1e-7 * np.linalg.norm(residual)
    scaled = residual / diagonal
    direction = scaled.copy()
    weight = np.sum(residual * scaled)
    for _ in range(3000):
        if np.linalg.norm(residual) <= target:
            break
        image = outflow(direction)
        length = weight / np.sum(direction * image)
        phi += length * direction
        residual = residual - length * image
        scaled = residual / diagonal
        new_weight = np.sum(residual * scaled)
        direction = scaled + new_weight / weight * direction
        weight = new_weight
    else:
        raise RuntimeError("network solver did not converge")
    return np.mean(bonds[0] * (1 + phi - np.roll(phi, -1, 0)))


# Network against the steady state of a weakly biased, disordered lattice.
rng = np.random.default_rng(7)
for trial in range(3):
    n = 4
    energy = rng.normal(0, 1.5, (n, n, n))
    factors = np.exp(rng.normal(0, 1.0, (3, n, n, n)))
    label = np.arange(n**3).reshape(n, n, n)
    rates = np.zeros((n**3, n**3))
    drift = np.zeros(n**3)
    for a in range(3):
        bias = weak if a == 0 else 0.0
        for i, j, e_i, e_j, fac in zip(
                label.ravel(), np.roll(label, -1, a).ravel(), energy.ravel(),
                np.roll(energy, -1, a).ravel(), factors[a].ravel()):
            rates[i, j] = fac * np.exp((e_i - e_j + bias) / 2)
            rates[j, i] = fac * np.exp((e_j - e_i - bias) / 2)
            if a == 0:
                drift[i] += rates[i, j]
                drift[j] -= rates[j, i]
    direct = steady_state(rates) @ drift / weak
    network = (network_conductance(bond_conductances(energy, factors))
               / np.mean(np.exp(-energy)))
    assert abs(direct / network - 1) < 2e-3


def disorder_factors(sigma, log_spread, n, samples):
    """Escape-rate factor, correlation factor and their product (mobility)."""
    conductance = mean_bond = partition = 0.0
    for _ in range(samples):
        energy = rng.normal(0, sigma / kT, (n, n, n))
        factors = np.exp(log_spread * rng.normal(size=(3, n, n, n))
                         - log_spread**2 / 2)
        bonds = bond_conductances(energy, factors)
        g = network_conductance(bonds)
        assert g <= np.mean(bonds[0]) * (1 + 1e-6)
        conductance += g
        mean_bond += np.mean(bonds)
        partition += np.mean(np.exp(-energy))
    return (mean_bond / partition, conductance / mean_bond,
            conductance / partition)


gap_spread = 0.1       # nm
rate_decay = 10.0      # 1/nm
cases = [("energy disorder 0.025 eV, symmetric law", 0.025, 0.0),
         ("energy disorder 0.050 eV, symmetric law", 0.050, 0.0),
         ("gap disorder", 0.0, gap_spread * rate_decay)]
disorder_rows = []
for name, sigma, log_spread in cases:
    small = disorder_factors(sigma, log_spread, 12, 64)
    large = disorder_factors(sigma, log_spread, 24, 16)
    escape_formula = np.exp(-(sigma / kT)**2 / 4)
    # Tolerances cover sampling noise of the log-normal weights (a few percent).
    assert abs(large[0] / escape_formula - 1) < 0.08
    assert abs(large[2] / small[2] - 1) < 0.12
    assert large[1] < 1
    disorder_rows.append((name, escape_formula, large, large[2] / small[2] - 1))

filling = 0.1
density = filling / (spacing * 1e-7)**3
broadening = const.hbar / const.e * total_rate * 1e9

print(f"spacing: {spacing:.1f} nm")
print(f"total hopping rate: {total_rate:.0f} per ns")
print(f"rate to one neighbour: {bond_rate:.2f} per ns")
print(f"mean dwell time: {1 / total_rate:.3f} ns")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"diffusion constant, formula: {diffusion * to_cm2:.3e} cm2/s")
print(f"diffusion constant, master eq.: {diffusion_walk * to_cm2:.3e} cm2/s")
print(f"mobility, formula: {mu_cm:.4f} cm2/Vs")
for name, value in drift_mobility.items():
    print(f"mobility from drift, {name}: {value * to_cm2:.4f} cm2/Vs")
print(f"mobility in atomic units: {mobility_au:.3f}")
print(f"atomic unit of mobility: {unit_mobility:.5f} cm2/Vs")
print(f"mobility if rate were per neighbour: {6 * mu_cm:.3f} cm2/Vs")
for field_mv, u, symmetric, miller in field_rows:
    print(f"field {field_mv:.2f} MV/cm: energy drop/kT = {u:.3f}")
    print(f"  mobility factor, symmetric law: {symmetric:.4f}")
    print(f"  mobility factor, Miller-Abrahams: {miller:.4f}")
print(f"filling: {filling:.2f} carriers per dot")
print(f"  carrier density: {density:.2e} per cm3")
print(f"  mobility with blocking: {mu_cm * (1 - filling):.4f} cm2/Vs")
print(f"mobility at 350 K, same rate: {mu_cm * temperature / 350:.4f} cm2/Vs")
print(f"hbar * total rate: {broadening:.3e} eV")
print(f"hbar * total rate / kT: {broadening / kT:.2e}")
print(f"gap spread: {gap_spread:.1f} nm, rate decay: {rate_decay:.0f} per nm")
for name, escape_formula, large, shift in disorder_rows:
    print(f"{name}:")
    print(f"  escape-rate factor, formula: {escape_formula:.3f}")
    print(f"  escape-rate factor, sampled: {large[0]:.3f}")
    print(f"  correlation factor: {large[1]:.3f}")
    print(f"  mobility, matched-level rate fixed: {mu_cm * large[2]:.3f} cm2/Vs")
    print(f"  mobility, mean escape rate fixed: {mu_cm * large[1]:.3f} cm2/Vs")
    print(f"  mobility shift, 12^3 to 24^3 sites: {100 * shift:.1f} %")
print("OK")
```

It prints:

```
spacing: 6.0 nm
total hopping rate: 100 per ns
rate to one neighbour: 16.67 per ns
mean dwell time: 0.010 ns
temperature: 300 K
thermal energy: 0.02585 eV
diffusion constant, formula: 6.000e-03 cm2/s
diffusion constant, master eq.: 6.000e-03 cm2/s
mobility, formula: 0.2321 cm2/Vs
mobility from drift, symmetric: 0.2321 cm2/Vs
mobility from drift, Miller-Abrahams: 0.2321 cm2/Vs
mobility from drift, Marcus: 0.2321 cm2/Vs
mobility in atomic units: 5.455
atomic unit of mobility: 0.04254 cm2/Vs
mobility if rate were per neighbour: 1.393 cm2/Vs
field 0.01 MV/cm: energy drop/kT = 0.232
  mobility factor, symmetric law: 1.0022
  mobility factor, Miller-Abrahams: 0.8924
field 0.10 MV/cm: energy drop/kT = 2.321
  mobility factor, symmetric law: 1.2400
  mobility factor, Miller-Abrahams: 0.3886
filling: 0.10 carriers per dot
  carrier density: 4.63e+17 per cm3
  mobility with blocking: 0.2089 cm2/Vs
mobility at 350 K, same rate: 0.1989 cm2/Vs
hbar * total rate: 6.582e-05 eV
hbar * total rate / kT: 2.55e-03
gap spread: 0.1 nm, rate decay: 10 per nm
energy disorder 0.025 eV, symmetric law:
  escape-rate factor, formula: 0.792
  escape-rate factor, sampled: 0.792
  correlation factor: 0.900
  mobility, matched-level rate fixed: 0.166 cm2/Vs
  mobility, mean escape rate fixed: 0.209 cm2/Vs
  mobility shift, 12^3 to 24^3 sites: 0.2 %
energy disorder 0.050 eV, symmetric law:
  escape-rate factor, formula: 0.393
  escape-rate factor, sampled: 0.393
  correlation factor: 0.620
  mobility, matched-level rate fixed: 0.057 cm2/Vs
  mobility, mean escape rate fixed: 0.144 cm2/Vs
  mobility shift, 12^3 to 24^3 sites: 1.9 %
gap disorder:
  escape-rate factor, formula: 1.000
  escape-rate factor, sampled: 1.000
  correlation factor: 0.703
  mobility, matched-level rate fixed: 0.163 cm2/Vs
  mobility, mean escape rate fixed: 0.163 cm2/Vs
  mobility shift, 12^3 to 24^3 sites: 0.3 %
OK
```
